# Why Singlet Order of a Spin-1/2 Pair Can Outlive T1: a program that tests the result

```python
"""Singlet order Q = I1.I2 of two spins 1/2 against magnetization Iz = I1z+I2z.

Result under test: the intrapair dipolar coupling
    D(n) = b [I1.I2 - 3 (I1.n)(I2.n)],   b = hbar gamma^2 / r^3 (Gaussian),
relaxes Iz at (3/10) b^2 [J(w0) + 4 J(2 w0)] but leaves Q untouched.
Q decays through differences of random local fields and through a static
shift difference:
    (4/3)(1-kappa) w^2 [J(0) + 2 J(w0)] + (2/3) delta^2 Gamma/(Gamma^2+Jc^2).
Symbols: J(x) = tau/(1+x^2 tau^2); tau correlation time; w0 Larmor frequency;
w rms random field per component (rad/s); kappa its intersite correlation;
delta shift difference; Jc scalar coupling (both rad/s);
Gamma decay rate of the singlet-T0 coherence caused by D.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm


def spin_matrices(spin):
    m = spin - np.arange(int(round(2 * spin)) + 1)
    raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2 + 0j,
            (raising - raising.T) / 2j,
            np.diag(m) + 0j]


def pair_operators(spin):
    single = spin_matrices(spin)
    one = np.eye(len(single[0]))
    return ([np.kron(s, one) for s in single],
            [np.kron(one, s) for s in single])


def scalar_product(first, second):
    return sum(a @ c for a, c in zip(first, second))


def dipolar(first, second, n):
    along1 = sum(c * a for c, a in zip(n, first))
    along2 = sum(c * a for c, a in zip(n, second))
    return scalar_product(first, second) - 3 * along1 @ along2


def commutator(a):
    one = np.eye(len(a))
    return np.kron(a, one) - np.kron(one, a.T)


I1, I2 = pair_operators(0.5)
Q = scalar_product(I1, I2)
IZ = I1[2] + I2[2]
M_TOTAL = np.diag(IZ).real

# Six icosahedral axes average products of two rank-2 functions exactly.
golden = (1 + 5 ** 0.5) / 2
AXES = np.array([[0, 1, golden], [0, -1, golden], [1, golden, 0],
                 [-1, golden, 0], [golden, 0, 1], [golden, 0, -1]])
AXES = AXES / np.linalg.norm(AXES[0])


def random_couplings(b, w, kappa):
    """Weighted list of fluctuating Hamiltonians (orientation and fields)."""
    result = []
    for n in AXES:
        dip = b * dipolar(I1, I2, n)
        for axis in range(3):
            for sign in (1, -1):
                for relation in (1, -1):
                    weight = (1 + relation * kappa) / 2 / 36
                    field = sign * np.sqrt(3) * w * (
                        I1[axis] + relation * I2[axis])
                    result.append((weight, dip + field))
    return result


def static_part(delta, jc):
    return delta / 2 * (I1[2] - I2[2]) + jc * Q


def jump_model(b, w, kappa, w0, delta=0.0, jc=0.0):
    """Zero-frequency decay matrix of the jump model, no perturbation theory.

    The random Hamiltonian is redrawn at rate 1/tau; here tau = 1.
    """
    base = w0 * IZ + static_part(delta, jc)
    mean_resolvent = sum(
        p * np.linalg.inv(np.eye(16) + 1j * commutator(base + a))
        for p, a in random_couplings(b, w, kappa))
    return np.linalg.inv(mean_resolvent) - np.eye(16)


def density(x, tau):
    return tau / (1 + (x * tau) ** 2)


def redfield(b, w, kappa, w0, tau):
    """Secular Redfield decay matrix from averaged double commutators."""
    change = M_TOTAL[:, None] - M_TOTAL[None, :]
    total = np.zeros((16, 16), complex)
    for p, a in random_couplings(b, w, kappa):
        for q in range(-2, 3):
            c = commutator(np.where(np.abs(change - q) < 0.1, a, 0))
            total += p * density(q * w0, tau) * c.conj().T @ c
    return total


def decay_rate(matrix, observable, conserved=()):
    """Inverse of the time integral of the normalized autocorrelation."""
    m = matrix.copy()
    for op in (np.eye(4),) + tuple(conserved):
        v = op.reshape(-1) / np.linalg.norm(op)
        m = m + np.outer(v, v.conj())
    v = observable.reshape(-1)
    x = np.linalg.solve(m, v)
    return (np.vdot(v, v) / np.vdot(v, x)).real


def r1_dipolar(b, w0, tau):
    return 0.3 * b**2 * (density(w0, tau) + 4 * density(2 * w0, tau))


def r1_fields(w, w0, tau):
    return 2 * w**2 * density(w0, tau)


def rs_fields(w, kappa, w0, tau):
    return 4 / 3 * (1 - kappa) * w**2 * (tau + 2 * density(w0, tau))


def coherence_decay(b, w0, tau):
    return b**2 * (tau / 5 + 0.3 * density(w0, tau))


def rs_leak(delta, jc, gamma_c):
    return 2 / 3 * delta**2 * gamma_c / (gamma_c**2 + jc**2)


def close(value, reference, tolerance):
    assert abs(value / reference - 1) < tolerance, (value, reference)


# --- Rank 0 alone does not protect: compare spins 1/2, 1 and 3/2 ---
print("Dipolar coupling acting on the total-spin-0 state, b = 1")
for spin in (0.5, 1.0, 1.5):
    first, second = pair_operators(spin)
    scalar = scalar_product(first, second)
    singlet = np.linalg.eigh(scalar)[1][:, 0]
    casimir = spin * (spin + 1)
    expected = casimir * (4 * casimir - 3) / 5
    for n in AXES:
        d = dipolar(first, second, n)
        norm2 = np.linalg.norm(d @ singlet) ** 2
        comm_norm = np.linalg.norm(d @ scalar - scalar @ d)
        assert abs(norm2 - expected) < 1e-10
        assert (comm_norm < 1e-12) == (spin == 0.5)
    for a, c in zip(first, second):
        assert np.linalg.norm((a + c) @ scalar - scalar @ (a + c)) < 1e-12
    print(f"  spin {spin}: squared norm {abs(norm2):.4f},"
          f" norm of [D,Q] {comm_norm:.4f}")

# --- Jump model against the rate formulas (time unit: tau = 1) ---
# Corrections beyond second order are of relative size b*tau = 0.003;
# the slow-mode formulas add corrections below one percent.
bt, w0t = 0.003, 0.8
dd_only = jump_model(bt, 0, 0, w0t)
assert np.linalg.norm(dd_only @ Q.reshape(-1)) < 1e-13
ratio_r1 = decay_rate(dd_only, IZ, (Q,)) / r1_dipolar(bt, w0t, 1)
close(ratio_r1, 1, 0.01)
# Singlet order survives even when b*tau is far outside Redfield theory.
strong = jump_model(2.0, 0, 0, w0t)
strong_q = np.linalg.norm(strong @ Q.reshape(-1)) / np.linalg.norm(Q)
strong_iz = decay_rate(strong, IZ, (Q,))
assert strong_q < 1e-12 and strong_iz > 0.01
print("Jump model without perturbation theory, omega0*tau = 0.8")
print(f"  R1 dipolar, model/formula: {ratio_r1:.4f}")
print(f"  b*tau = 2: inverse time integral of Iz correlation {strong_iz:.4f} /tau,"
      f" Q decay below 1e-12 /tau: {strong_q < 1e-12}")

wt = 0.1 * bt
for kappa in (0.0, 0.6):
    mixed = jump_model(bt, wt, kappa, w0t)
    ratio = decay_rate(mixed, Q) / rs_fields(wt, kappa, w0t, 1)
    close(ratio, 1, 0.015)
    close(decay_rate(mixed, IZ),
          r1_dipolar(bt, w0t, 1) + r1_fields(wt, w0t, 1), 0.01)
    print(f"  RS fields, kappa = {kappa}: model/formula {ratio:.4f}")

gamma_t = coherence_decay(bt, w0t, 1)
for jc_over_gamma in (0.0, 5.0):
    delta_t, jc_t = 0.05 * gamma_t, jc_over_gamma * gamma_t
    leaky = jump_model(bt, 0, 0, w0t, delta_t, jc_t)
    ratio = decay_rate(leaky, Q) / rs_leak(delta_t, jc_t, gamma_t)
    close(ratio, 1, 0.015)
    print(f"  RS leak, Jc/Gamma = {jc_over_gamma}:"
          f" model/formula {ratio:.4f}")

print("Random fields alone, fast motion: RS/R1 from the jump model")
for kappa in (0.0, 0.5, 0.9):
    fields = jump_model(0, bt, kappa, 0)
    r1_value = decay_rate(fields, IZ)
    close(r1_value, r1_fields(bt, 0, 1), 0.01)
    ratio = decay_rate(fields, Q) / r1_value
    close(ratio, 2 * (1 - kappa), 0.01)
    print(f"  kappa = {kappa}: {ratio:.4f}")

even = jump_model(bt, np.sqrt(3) / 2 * bt, 0, 0)
even_ratio = decay_rate(even, Q) / decay_rate(even, IZ)
close(even_ratio, 1, 0.01)
print(f"  with dipolar part, w = (sqrt(3)/2) b, kappa = 0:"
      f" {even_ratio:.4f}")

# --- Worked example: model proton pair, Gaussian units ---
hbar = const.hbar * 1e7
light = const.c * 100
charge = const.e * const.c * 10
mass = const.m_p * 1000
g_factor = const.physical_constants["proton g factor"][0]
gamma = g_factor * charge / (2 * mass * light)
close(gamma, const.physical_constants["proton gyromag. ratio"][0] * 1e-4,
      1e-6)

r, tau, field = 2.0e-8, 50e-12, 9.4e4
field_rms, kappa = 0.5, 0.9
jc_hz, delta_hz = 10.0, 0.5
b = hbar * gamma**2 / r**3
w0, w = gamma * field, gamma * field_rms
jc, delta = 2 * np.pi * jc_hz, 2 * np.pi * delta_hz

w1_rate = 0.3 * b**2 * density(w0, tau)
w2_rate = 0.6 * b**2 * density(2 * w0, tau)
gamma_c = coherence_decay(b, w0, tau)
up, down = np.eye(4)[0], np.eye(4)[3]
t_zero = np.array([0, 1, 1, 0]) / np.sqrt(2)
s_zero = np.array([0, 1, -1, 0]) / np.sqrt(2)
dip_matrix = redfield(b, 0, 0, w0, tau)


def element(left, right):
    return (left.reshape(-1) @ dip_matrix @ right.reshape(-1)).real


pop_up, pop_down = np.outer(up, up), np.outer(down, down)
pop_zero, coherence = np.outer(t_zero, t_zero), np.outer(s_zero, t_zero)
close(-element(pop_up, pop_zero), w1_rate, 1e-9)
close(-element(pop_up, pop_down), w2_rate, 1e-9)
close(element(coherence, coherence), gamma_c, 1e-9)

r1_dd, r1_rf = r1_dipolar(b, w0, tau), r1_fields(w, w0, tau)
rs_rf, leak = rs_fields(w, kappa, w0, tau), rs_leak(delta, jc, gamma_c)
r1_total, rs_total = r1_dd + r1_rf, rs_rf + leak
full = redfield(b, w, kappa, w0, tau) + 1j * commutator(
    static_part(delta, jc))
r1_num, rs_num = decay_rate(full, IZ), decay_rate(full, Q)
# The closed leak formula omits the small field contribution to Gamma.
close(r1_num, r1_total, 0.01)
close(rs_num, rs_total, 0.02)

wait = 5.0
propagator = expm(-full * wait)


def remaining(op):
    v = op.reshape(-1)
    return (np.vdot(v, propagator @ v) / np.vdot(v, v)).real


left_iz, left_q = remaining(IZ), remaining(Q)
close(left_iz, np.exp(-r1_total * wait), 0.03)
close(left_q, np.exp(-rs_total * wait), 0.01)

print("Worked example: model proton pair")
print(f"  distance r: {r * 1e8:.2f} angstrom")
print(f"  correlation time tau: {tau * 1e12:.1f} ps")
print(f"  static field: {field / 1000:.1f} kG")
print(f"  rms random field per component: {field_rms:.2f} G")
print(f"  intersite correlation kappa: {kappa:.2f}")
print(f"  scalar coupling: {jc_hz:.1f} Hz")
print(f"  shift difference: {delta_hz:.1f} Hz")
print(f"  gamma: {gamma:.5e} rad/(s G)")
print(f"  b: {b:.4e} rad/s")
print(f"  omega0: {w0:.4e} rad/s")
print(f"  omega0*tau: {w0 * tau:.4f}")
print(f"  b*tau: {b * tau:.3e}")
print(f"  w: {w:.4e} rad/s")
print(f"  W1 (T0 to T+): {w1_rate:.5f} 1/s")
print(f"  W2 (T- to T+): {w2_rate:.5f} 1/s")
print(f"  Gamma (S-T0 coherence): {gamma_c:.5f} 1/s")
print(f"  R1 dipolar: {r1_dd:.5f} 1/s")
print(f"  R1 random fields: {r1_rf:.5f} 1/s")
print(f"  RS random fields: {rs_rf:.4e} 1/s")
print(f"  RS leak: {leak:.4e} 1/s")
print(f"  R1 total, formula: {r1_total:.5f} 1/s")
print(f"  R1 total, Redfield matrix: {r1_num:.5f} 1/s")
print(f"  RS total, formula: {rs_total:.4e} 1/s")
print(f"  RS total, Redfield matrix: {rs_num:.4e} 1/s")
print(f"  T1: {1 / r1_total:.3f} s")
print(f"  TS: {1 / rs_total:.1f} s = {1 / rs_total / 60:.2f} min")
print(f"  TS/T1: {r1_total / rs_total:.1f}")
print(f"  break-even rms field, kappa = 0, fast motion:"
      f" {np.sqrt(3) / 2 * b / gamma:.3f} G")
print(f"  Iz deviation left after {wait:.0f} s: {left_iz:.4f}")
print(f"  singlet order left after {wait:.0f} s: {left_q:.4f}")
print("no test failed")
```

Output:

```
Dipolar coupling acting on the total-spin-0 state, b = 1
  spin 0.5: squared norm 0.0000, norm of [D,Q] 0.0000
  spin 1.0: squared norm 2.0000, norm of [D,Q] 6.0000
  spin 1.5: squared norm 9.0000, norm of [D,Q] 23.2379
Jump model without perturbation theory, omega0*tau = 0.8
  R1 dipolar, model/formula: 1.0000
  b*tau = 2: inverse time integral of Iz correlation 1.0040 /tau, Q decay below 1e-12 /tau: True
  RS fields, kappa = 0.0: model/formula 0.9992
  RS fields, kappa = 0.6: model/formula 0.9997
  RS leak, Jc/Gamma = 0.0: model/formula 0.9994
  RS leak, Jc/Gamma = 5.0: model/formula 1.0005
Random fields alone, fast motion: RS/R1 from the jump model
  kappa = 0.0: 1.9999
  kappa = 0.5: 0.9999
  kappa = 0.9: 0.2000
  with dipolar part, w = (sqrt(3)/2) b, kappa = 0: 1.0000
Worked example: model proton pair
  distance r: 2.00 angstrom
  correlation time tau: 50.0 ps
  static field: 94.0 kG
  rms random field per component: 0.50 G
  intersite correlation kappa: 0.90
  scalar coupling: 10.0 Hz
  shift difference: 0.5 Hz
  gamma: 2.67522e+04 rad/(s G)
  b: 9.4342e+04 rad/s
  omega0: 2.5147e+09 rad/s
  omega0*tau: 0.1257
  b*tau: 4.717e-06
  w: 1.3376e+04 rad/s
  W1 (T0 to T+): 0.13143 1/s
  W2 (T- to T+): 0.25113 1/s
  Gamma (S-T0 coherence): 0.22043 1/s
  R1 dipolar: 0.63369 1/s
  R1 random fields: 0.01761 1/s
  RS random fields: 3.5413e-03 1/s
  RS leak: 3.6738e-04 1/s
  R1 total, formula: 0.65131 1/s
  R1 total, Redfield matrix: 0.65131 1/s
  RS total, formula: 3.9087e-03 1/s
  RS total, Redfield matrix: 3.9378e-03 1/s
  T1: 1.535 s
  TS: 255.8 s = 4.26 min
  TS/T1: 166.6
  break-even rms field, kappa = 0, fast motion: 3.054 G
  Iz deviation left after 5 s: 0.0385
  singlet order left after 5 s: 0.9794
no test failed
```
